# Order of the symmetric and antisymmetric stretches in a chelate fragment: test program

```python
"""
Result under test: for a planar chelate fragment D-M-D with equal, uncoupled
M-D stretch constants f and no other force constants,
    lambda_sym  = f*(1/m_D + (1 + cos(phi))/m_M)
    lambda_anti = f*(1/m_D + (1 - cos(phi))/m_M),
so the symmetric stretch is the higher one exactly when the bite angle phi
is below 90 degrees. lambda = (2 pi c wavenumber)^2; m_M, m_D: metal and
donor masses. Effects of a bend constant, a stretch-stretch constant, a
ligand backbone and a second chelate are also tested.

Independent road: finite-difference Cartesian Hessian of the energy.
Units: nm, N/m, u; energy N/m*nm^2 = 1e-18 J = 1 aJ; lambda in (N/m)/u.
"""
import numpy as np
from scipy import constants as const


def wavenumber(lam):
    """Convert lambda in (N/m)/u to a wavenumber in cm^-1."""
    return np.sqrt(lam / const.atomic_mass) / (2 * np.pi * const.c * 100)


def internal_values(positions, coordinates):
    """Bond lengths for atom pairs, angles for triples (vertex in middle)."""
    values = []
    for atoms in coordinates:
        if len(atoms) == 2:
            values.append(np.linalg.norm(positions[atoms[0]] - positions[atoms[1]]))
        else:
            a = positions[atoms[0]] - positions[atoms[1]]
            b = positions[atoms[2]] - positions[atoms[1]]
            values.append(np.arccos(a @ b / np.linalg.norm(a) / np.linalg.norm(b)))
    return np.array(values)


def weighted_hessian(positions, masses, coordinates, force_matrix):
    """Mass-weighted Hessian from finite differences of the energy alone."""
    shape = positions.shape
    start = positions.ravel()
    rest = internal_values(positions, coordinates)
    step = 1e-6

    def energy(x):
        dq = internal_values(x.reshape(shape), coordinates) - rest
        return 0.5 * dq @ force_matrix @ dq

    n = start.size
    shifts = step * np.eye(n)
    hessian = np.zeros((n, n))
    for i in range(n):
        for j in range(i, n):
            a, b = shifts[i], shifts[j]
            hessian[i, j] = (energy(start + a + b) - energy(start + a - b)
                             - energy(start - a + b) + energy(start - a - b)) / (4 * step**2)
            hessian[j, i] = hessian[i, j]
    root = np.sqrt(np.repeat(masses, shape[1]))
    return hessian / np.outer(root, root)


def symmetry_modes(hessian, n_atoms):
    """Modes even and odd under x -> -x with atoms 1 and 2 exchanged (2D)."""
    partner = [0, 2, 1] + list(range(3, n_atoms))
    reflection = np.zeros((2 * n_atoms, 2 * n_atoms))
    for atom in range(n_atoms):
        reflection[2 * partner[atom], 2 * atom] = -1
        reflection[2 * partner[atom] + 1, 2 * atom + 1] = 1
    parity, basis = np.linalg.eigh(reflection)
    result = []
    for sign in (1, -1):
        block = basis[:, parity * sign > 0]
        values, vectors = np.linalg.eigh(block.T @ hessian @ block)
        result.append((values, block @ vectors))
    return result


def fragment(phi, r):
    """Metal at the origin, donors in the xy plane, y is the twofold axis."""
    s, c = np.sin(phi / 2), np.cos(phi / 2)
    return np.array([[0, 0], [r * s, r * c], [-r * s, r * c]], float)


def stretch_formula(f, m_metal, m_donor, phi):
    c = np.cos(phi)
    return (f * (1 / m_donor + (1 + c) / m_metal),
            f * (1 / m_donor + (1 - c) / m_metal))


def mode_pattern(vector, positions, masses, coordinates):
    """Change of each internal coordinate along a mass-weighted mode."""
    move = (vector / np.sqrt(np.repeat(masses, positions.shape[1]))).reshape(positions.shape)
    eps = 1e-5
    return (internal_values(positions + eps * move, coordinates)
            - internal_values(positions - eps * move, coordinates)) / (2 * eps)


bonds = [(0, 1), (0, 2)]
bonds_and_bend = bonds + [(1, 0, 2)]

# Inputs: isotopic masses in u and rough amidinate-like parameters
m_co, m_n, m_c, m_h = 58.933194, 14.003074, 12.0, 1.007825
r_bond, bite, f = 0.20, np.radians(65.0), 150.0
h_bend = 0.5
r_cn, k_cn, h_ncn = 0.133, 700.0, 1.5

# Main formula, recoil shares, vanishing other modes, and order of the stretches
rng = np.random.default_rng(4)
cases = [(m_co, m_n, np.radians(a)) for a in (50, 65, 80, 89, 91, 110, 150)]
cases += [(rng.uniform(10, 200), rng.uniform(10, 80), rng.uniform(0.7, 2.8))
          for _ in range(8)]
for mm, md, phi in cases:
    masses = np.array([mm, md, md])
    even, odd = symmetry_modes(
        weighted_hessian(fragment(phi, r_bond), masses, bonds, f * np.eye(2)), 3)
    expected = stretch_formula(f, mm, md, phi)
    assert np.allclose([even[0][-1], odd[0][-1]], expected, rtol=1e-6)
    assert max(abs(even[0][:-1]).max(), abs(odd[0][:-1]).max()) < 1e-5 * expected[0]
    assert (even[0][-1] > odd[0][-1]) == (phi < np.pi / 2)
    for (values, vectors), sign in ((even, 1), (odd, -1)):
        recoil = (1 + sign * np.cos(phi)) / mm
        assert np.isclose(np.sum(vectors[:2, -1]**2), recoil / (recoil + 1 / md), atol=1e-5)

masses3 = np.array([m_co, m_n, m_n])
even, odd = symmetry_modes(
    weighted_hessian(fragment(np.pi / 2, r_bond), masses3, bonds, f * np.eye(2)), 3)
assert abs(even[0][-1] - odd[0][-1]) < 1e-6 * even[0][-1]

# Worked example from the Hessian
pos3 = fragment(bite, r_bond)
even, odd = symmetry_modes(weighted_hessian(pos3, masses3, bonds, f * np.eye(2)), 3)
lam_s, lam_a = even[0][-1], odd[0][-1]
share_s, share_a = np.sum(even[1][:2, -1]**2), np.sum(odd[1][:2, -1]**2)

# A bend constant leaves the odd stretch alone and cannot lower the top even root
for h in (0.1, h_bend, 2.0, 10.0):
    e, o = symmetry_modes(
        weighted_hessian(pos3, masses3, bonds_and_bend, np.diag([f, f, h])), 3)
    assert np.isclose(o[0][-1], lam_a, rtol=1e-6)
    assert e[0][-1] > lam_s * (1 - 1e-7) and e[0][-1] > o[0][-1]
    if h == h_bend:
        bend_even = e[0][-2:]

# Stretch-stretch constant at which the order changes
f_critical = -f * np.cos(bite) / m_co / (1 / m_co + 1 / m_n)
for factor in (0.9, 1.0, 1.1):
    fi = factor * f_critical
    e, o = symmetry_modes(
        weighted_hessian(pos3, masses3, bonds, np.array([[f, fi], [fi, f]])), 3)
    difference = e[0][-1] - o[0][-1]
    if factor == 1.0:
        assert abs(difference) < 1e-6 * lam_s
    else:
        assert (difference > 0) == (factor < 1)

# Four-membered ring Co-N-C-N: backbone absent, finite and nearly rigid
y_c = pos3[1, 1] + np.sqrt(r_cn**2 - pos3[1, 0]**2)
pos4 = np.vstack([pos3, [0, y_c]])
masses4 = np.array([m_co, m_n, m_n, m_c])
ring = bonds + [(1, 3), (2, 3), (1, 3, 2)]
angle_ncn = internal_values(pos4, ring)[-1]


def ring_modes(scale):
    constants = np.array([f, f, scale * k_cn, scale * k_cn, scale * h_ncn])
    modes = symmetry_modes(weighted_hessian(pos4, masses4, ring, np.diag(constants)), 4)
    return constants, modes


_, (e, o) = ring_modes(0.0)
assert np.allclose([e[0][-1], o[0][-1]], [lam_s, lam_a], rtol=1e-6)

ring_constants, (ring_even, ring_odd) = ring_modes(1.0)
ring_table = []
for name, (values, vectors), first in (("sym", ring_even, 1), ("anti", ring_odd, 2)):
    for k in range(first, 4):
        dq = mode_pattern(vectors[:, k], pos4, masses4, ring)
        shares = ring_constants * dq**2 / values[k]
        assert np.isclose(shares.sum(), 1, atol=1e-4)
        ring_table.append((name, wavenumber(values[k]), shares[:2].sum()))

m_ligand = masses4[1:].sum()
y_com = masses4[1:] @ pos4[1:, 1] / m_ligand
inertia = np.sum(masses4[1:] * (pos4[1:, 0]**2 + (pos4[1:, 1] - y_com)**2))
reduced = 1 / m_co + 1 / m_ligand
rotation_term = y_com**2 * np.sin(bite / 2)**2 / inertia
rigid_s = f * (1 + np.cos(bite)) * reduced
rigid_a = f * ((1 - np.cos(bite)) * reduced + 2 * rotation_term)
_, (e, o) = ring_modes(1e5)
# Tolerance covers the finite stiffness and the rounding of large constants
assert np.allclose([e[0][1], o[0][2]], [rigid_s, rigid_a], rtol=2e-3)
assert (e[0][1] < o[0][2]) == (np.cos(bite) * reduced < rotation_term)


# Two chelates in perpendicular planes on one metal
def double_chelate(phi):
    s, c = r_bond * np.sin(phi / 2), r_bond * np.cos(phi / 2)
    return np.array([[0, 0, 0], [s, 0, c], [-s, 0, c], [0, s, -c], [0, -s, -c]], float)


masses5 = np.array([m_co] + 4 * [m_n])
bonds4 = [(0, i) for i in range(1, 5)]
for phi in (np.radians(80), np.radians(105), np.radians(115), bite):
    pos5 = double_chelate(phi)
    values, vectors = np.linalg.eigh(
        weighted_hessian(pos5, masses5, bonds4, f * np.eye(4)))
    lam_a1 = f / m_n
    lam_b2 = f * (1 / m_n + 2 * (1 + np.cos(phi)) / m_co)
    lam_e = f * (1 / m_n + (1 - np.cos(phi)) / m_co)
    assert np.allclose(values[-4:], sorted([lam_a1, lam_b2, lam_e, lam_e]), rtol=1e-6)
    patterns = [mode_pattern(vectors[:, k], pos5, masses5, bonds4) for k in range(-4, 0)]
    assert np.allclose(patterns[0] / patterns[0][0], 1, atol=1e-3)
    b2_index = int(np.argmax([abs(p @ np.array([1, 1, -1, -1])) / np.linalg.norm(p)
                              for p in patterns]))
    assert (b2_index == 3) == (np.cos(phi) > -1 / 3)

# Isopropyl mass added to each donor as a point mass at the nitrogen position
m_heavy = m_n + 3 * m_c + 7 * m_h
heavy_even, heavy_odd = symmetry_modes(weighted_hessian(
    pos3, np.array([m_co, m_heavy, m_heavy]), bonds, f * np.eye(2)), 3)

print(f"Masses Co, N, C, H: {m_co:.3f}, {m_n:.3f}, {m_c:.3f}, {m_h:.3f} u")
print(f"Co-N length {r_bond:.3f} nm, bite angle {np.degrees(bite):.1f} deg")
print(f"Stretch constant f: {f:.1f} N/m")
print(f"cos(bite angle): {np.cos(bite):.4f}")
print(f"G diagonal: {1/m_co + 1/m_n:.5f} 1/u")
print(f"G off-diagonal: {np.cos(bite)/m_co:.5f} 1/u")
print(f"lambda sym, anti: {lam_s:.4f}, {lam_a:.4f} (N/m)/u")
print(f"Wavenumber sym, anti: {wavenumber(lam_s):.1f}, {wavenumber(lam_a):.1f} cm^-1")
print(f"Splitting sym - anti: {wavenumber(lam_s) - wavenumber(lam_a):.1f} cm^-1")
print(f"Metal kinetic-energy share sym, anti: {share_s:.4f}, {share_a:.4f}")
print("Bite-angle scan, sym and anti:")
for degrees in (65, 80, 90, 100, 115):
    e, o = symmetry_modes(weighted_hessian(
        fragment(np.radians(degrees), r_bond), masses3, bonds, f * np.eye(2)), 3)
    print(f"  {degrees} deg: {wavenumber(e[0][-1]):.1f}, {wavenumber(o[0][-1]):.1f} cm^-1")
print(f"Bend constant N-Co-N: {h_bend:.2f} aJ/rad^2")
print(f"  sym roots with bend: {wavenumber(bend_even[0]):.1f}, "
      f"{wavenumber(bend_even[1]):.1f} cm^-1")
print(f"Critical stretch-stretch constant: {f_critical:.2f} N/m")
print(f"  as a fraction of f: {f_critical / f:.4f}")
print(f"Backbone: C-N {r_cn:.3f} nm, {k_cn:.0f} N/m; NCN {h_ncn:.2f} aJ/rad^2")
print(f"  NCN angle: {np.degrees(angle_ncn):.1f} deg")
print("Ring modes with this backbone (Co-N share of potential energy):")
for name, nu, share in ring_table:
    print(f"  {name}: {nu:.1f} cm^-1, share {share:.3f}")
print(f"Rigid NCN: mass {m_ligand:.3f} u, Y {y_com:.4f} nm, I {inertia:.4f} u nm^2")
print(f"  cos(phi)*(1/m_M + 1/m_L): {np.cos(bite) * reduced:.5f} 1/u")
print(f"  Y^2 sin^2(phi/2)/I: {rotation_term:.5f} 1/u")
print(f"  sym, anti: {wavenumber(rigid_s):.1f}, {wavenumber(rigid_a):.1f} cm^-1")
print("Two perpendicular chelates, no backbone:")
print(f"  A1 {wavenumber(lam_a1):.1f}, E {wavenumber(lam_e):.1f}, "
      f"B2 {wavenumber(lam_b2):.1f} cm^-1")
print(f"Donor with isopropyl mass added at N as a point mass: {m_heavy:.3f} u")
print(f"  sym, anti: {wavenumber(heavy_even[0][-1]):.1f}, "
      f"{wavenumber(heavy_odd[0][-1]):.1f} cm^-1")
print("all tests passed")
```

Printed output:

```
Masses Co, N, C, H: 58.933, 14.003, 12.000, 1.008 u
Co-N length 0.200 nm, bite angle 65.0 deg
Stretch constant f: 150.0 N/m
cos(bite angle): 0.4226
G diagonal: 0.08838 1/u
G off-diagonal: 0.00717 1/u
lambda sym, anti: 14.3329, 12.1815 (N/m)/u
Wavenumber sym, anti: 493.2, 454.7 cm^-1
Splitting sym - anti: 38.5 cm^-1
Metal kinetic-energy share sym, anti: 0.2526, 0.1206
Bite-angle scan, sym and anti:
  65 deg: 493.2, 454.7 cm^-1
  80 deg: 482.2, 466.4 cm^-1
  90 deg: 474.4, 474.4 cm^-1
  100 deg: 466.4, 482.2 cm^-1
  115 deg: 454.7, 493.2 cm^-1
Bend constant N-Co-N: 0.50 aJ/rad^2
  sym roots with bend: 182.3, 494.5 cm^-1
Critical stretch-stretch constant: -12.17 N/m
  as a fraction of f: -0.0811
Backbone: C-N 0.133 nm, 700 N/m; NCN 1.50 aJ/rad^2
  NCN angle: 107.8 deg
Ring modes with this backbone (Co-N share of potential energy):
  sym: 331.8 cm^-1, share 0.640
  sym: 682.7 cm^-1, share 0.356
  sym: 1312.1 cm^-1, share 0.004
  anti: 454.4 cm^-1, share 1.000
  anti: 1463.4 cm^-1, share 0.000
Rigid NCN: mass 40.006 u, Y 0.1922 nm, I 0.3750 u nm^2
  cos(phi)*(1/m_M + 1/m_L): 0.01773 1/u
  Y^2 sin^2(phi/2)/I: 0.02843 1/u
  sym, anti: 389.9, 454.4 cm^-1
Two perpendicular chelates, no backbone:
  A1 426.4, E 454.7, B2 552.0 cm^-1
Donor with isopropyl mass added at N as a point mass: 57.058 u
  sym, anti: 325.7, 263.7 cm^-1
all tests passed
```
